**Screened relativistic corrections to the 1s binding energies of C, N, O and F**

The program examines $\delta\approx\alpha^2(Z-\sigma)^4/8$ hartree, where $\delta$ is added to a nonrelativistic 1s binding energy, $Z$ is the nuclear charge, $\alpha$ the fine-structure constant and $\sigma$ a screening constant. It asserts that the relativistic rise in the Coulomb energy of a 1s pair and the pair's magnetic energy, both integrated with Dirac functions, agree with the derived $Z^3$ terms within 2%. A four-component calculation on C⁴⁺ must agree with the X2C plus two-electron Darwin energy within 5% of the Darwin term. The pair value $\sigma=2-\frac32\ln2$ must reproduce Hartree–Fock results for two-electron ions within 25%, and the neutral-atom corrections must be smaller than those of the ions. The screening taken from carbon must predict N, O and F within 25%; the output shows deviations of at most about 2%. Further assertions cover basis convergence for carbon and the transfer of the X2C part from the carbon atom to methane. The computed corrections for the neutral atoms are 0.064, 0.145, 0.290 and 0.514 eV, without correlation or quantum-electrodynamic shifts.

## Verification by program

```python
"""
Relativistic correction delta to 1s binding energies of C, N, O, F.
Result under test:  delta ~ alpha^2 (Z - sigma)^4 / 8   (hartree), with
  sigma = (3/2)(1 - ln 2)     for a 1s^2 pair with Coulomb repulsion only,
  sigma = 2 - (3/2) ln 2      when the magnetic (Breit) energy is included,
and a larger effective sigma for neutral atoms, taken from carbon and
tested on N, O and F.
Z: nuclear charge; alpha: fine-structure constant; delta > 0 raises binding.
Reference: Hartree-Fock total-energy differences, spin-free X2C minus
nonrelativistic, plus two-electron Darwin and magnetic contact energies.
Open p shells are spherically averaged by fractional occupation.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.interpolate import CubicSpline
from scipy.linalg import eigh
from scipy.special import gammainc, gammaln
from pyscf import gto, scf

alpha = constants.fine_structure
hartree_ev = constants.physical_constants["Hartree energy in eV"][0]
charges = {"C": 6, "N": 7, "O": 8, "F": 9}
sigma_orbital = 5 / 16
sigma_coulomb = 1.5 * (1 - np.log(2))
sigma_pair = 2 - 1.5 * np.log(2)


def scaling_law(Z, sigma):
    """Screened estimate in eV."""
    return alpha**2 * (Z - sigma)**4 / 8 * hartree_ev


# ---------- Dirac 1s functions: one-electron energy and pair energies ------
def dirac_pair_energies(Z):
    """Coulomb and magnetic energy of two Dirac 1s electrons, by quadrature."""
    gamma = np.sqrt(1 - (Z * alpha)**2)
    shape = 2 * gamma + 1

    def density(r):
        x = 2 * Z * r
        return 2 * Z * np.exp((shape - 1) * np.log(x) - x - gammaln(shape))

    def coulomb_integrand(r):
        return 2 * density(r) / r * gammainc(shape, 2 * Z * r)

    def dipole_integrand(r):
        inner = shape / (2 * Z) * gammainc(shape + 1, 2 * Z * r)
        return 2 * density(r) / r**2 * inner

    def integrate(function):
        pieces = [1e-12, 0.5 / Z, 2 / Z, 6 / Z, 25 / Z]
        return sum(quad(function, a, b, epsabs=1e-12, epsrel=1e-11)[0]
                   for a, b in zip(pieces[:-1], pieces[1:]))

    ratio = (1 - gamma) / (Z * alpha)        # small / large component
    current = 2 * ratio / (1 + ratio**2)
    # angular factor 2/9 for opposite z moments; singlet: s1.s2 = 3 s1z s2z
    magnetic = 3 * (2 / 9) * current**2 * integrate(dipole_integrand)
    return integrate(coulomb_integrand), magnetic


for Z in charges.values():
    dirac_energy = (np.sqrt(1 - (Z * alpha)**2) - 1) / alpha**2
    shift = -(dirac_energy + Z**2 / 2)
    assert abs(shift / (Z**4 * alpha**2 / 8) - 1) < 0.01
    coulomb, magnetic = dirac_pair_energies(Z)
    coulomb_rise = coulomb - 5 * Z / 8
    predicted_rise = 0.75 * (1 - np.log(2)) * Z**3 * alpha**2
    # next order is smaller by about (Z alpha)^2 < 0.005
    assert abs(coulomb_rise / predicted_rise - 1) < 0.02
    assert abs(magnetic / (Z**3 * alpha**2 / 4) - 1) < 0.02
    if Z == 6:
        carbon_pair = (shift, coulomb_rise, magnetic)


# ---------- four-component Hartree-Fock for a closed 1s^2 pair -------------
def four_component_pair(Z, exponents):
    """Total Dirac-Coulomb energy; each electron feels the other's charge."""
    c = 1 / alpha
    kappa = -1
    log_r = np.linspace(np.log(1e-8), np.log(40.0), 4000)
    r = np.exp(log_r)
    weight = r * (log_r[1] - log_r[0])
    a = np.asarray(exponents)[:, None]
    gauss = np.exp(-a * r**2)
    large = r * gauss
    slope = (1 - 2 * a * r**2) * gauss       # derivative of large
    norm = np.sqrt((large**2) @ weight)[:, None]
    large, slope = large / norm, slope / norm
    small = r**2 * gauss                     # kinetically balanced
    small = small / np.sqrt((small**2) @ weight)[:, None]
    n = len(exponents)
    overlap = np.zeros((2 * n, 2 * n))
    overlap[:n, :n] = (large * weight) @ large.T
    overlap[n:, n:] = (small * weight) @ small.T
    coupling = c * (small * weight) @ (slope + kappa * large / r).T
    repulsion = np.zeros_like(r)
    previous = 0.0
    for _ in range(100):
        potential = weight * (repulsion - Z / r)
        matrix = np.zeros((2 * n, 2 * n))
        matrix[:n, :n] = (large * potential) @ large.T
        matrix[n:, n:] = ((small * potential) @ small.T
                          - 2 * c**2 * overlap[n:, n:])
        matrix[n:, :n] = coupling
        matrix[:n, n:] = coupling.T
        levels, vectors = eigh(matrix, overlap)
        lowest = np.flatnonzero(levels > -c**2)[0]
        vector = vectors[:, lowest]
        density = (vector[:n] @ large)**2 + (vector[n:] @ small)**2
        inside = CubicSpline(log_r, density * r).antiderivative()(log_r)
        outer = CubicSpline(log_r, density).antiderivative()(log_r)
        repulsion = inside / r + outer[-1] - outer
        energy = 2 * levels[lowest] - weight @ (density * repulsion)
        if abs(energy - previous) < 1e-6:
            return energy
        previous = energy
    raise AssertionError("four-component pair did not converge")


# ---------- Hartree-Fock reference ----------------------------------------
def even_tempered(ratio):
    """Uncontracted s and p Gaussians."""
    shells = []
    for l, smallest, largest in ((0, 0.06, 2.0e6), (1, 0.05, 500.0)):
        count = int(np.ceil(np.log(largest / smallest) / np.log(ratio))) + 1
        shells += [[l, [smallest * ratio**k, 1.0]] for k in range(count)]
    return shells


def run_scf(mol, occupation, hcore, guess):
    """UHF with occupations assigned by orbital index (1s hole allowed)."""
    mf = scf.UHF(mol)
    mf.verbose = 0
    mf.conv_tol = 1e-9
    mf.max_cycle = 200

    def occupy(mo_energy=None, mo_coeff=None):
        occ = np.zeros((2, len(mo_energy[0])))
        for spin in (0, 1):
            occ[spin, :len(occupation[spin])] = occupation[spin]
        return occ

    mf.get_occ = occupy
    mf.get_hcore = lambda *args: hcore
    energy = mf.kernel(dm0=guess)
    assert mf.converged
    return energy, np.asarray(mf.make_rdm1())


def hamiltonians(mol):
    plain = scf.hf.get_hcore(mol)
    x2c = scf.UHF(mol).sfx2c1e().get_hcore()
    start = np.asarray(scf.hf.init_guess_by_minao(mol))
    return plain, x2c, np.array([start / 2, start / 2])


def contact_density(mol, dm, occupation):
    """Integral of rho_alpha * rho_beta for a spherical atom."""
    log_r = np.linspace(np.log(1e-7), np.log(60.0), 4000)
    r = np.exp(log_r)
    points = np.zeros((len(r), 3))
    points[:, 2] = r
    ao = mol.eval_gto("GTOval_sph", points)
    rho = [np.einsum("gi,ij,gj->g", ao, d, ao, optimize=True) for d in dm]
    weight = 4 * np.pi * r**3 * (log_r[1] - log_r[0])
    for spin in (0, 1):
        assert abs(weight @ rho[spin] - sum(occupation[spin])) < 1e-4
    return weight @ (rho[0] * rho[1])


def state(mol, occupation, setup, guess=None, atom=True):
    """Nonrelativistic energy, X2C shift, contact density, density matrix."""
    plain, x2c, start = setup
    guess = start if guess is None else guess
    energy, dm = run_scf(mol, occupation, plain, guess)
    energy_x2c, _ = run_scf(mol, occupation, x2c, dm)
    contact = contact_density(mol, dm, occupation) if atom else 0.0
    return energy, energy_x2c - energy, contact, dm


def binding_parts(full, hole):
    """Nonrelativistic binding, X2C, Darwin and magnetic parts, in eV."""
    lost = hole[2] - full[2]
    return np.array([hole[0] - full[0], hole[1] - full[1],
                     -np.pi * alpha**2 * lost,
                     2 * np.pi * alpha**2 * lost]) * hartree_ev


p_occupation = {"C": (2/3, 0), "N": (1, 0), "O": (1, 1/3), "F": (1, 2/3)}


def neutral_atom(symbol, ratio):
    mol = gto.M(atom=symbol + " 0 0 0", basis={symbol: even_tempered(ratio)},
                spin=charges[symbol] % 2, verbose=0)
    setup = hamiltonians(mol)
    up, down = p_occupation[symbol]
    full = state(mol, ([1, 1] + [up] * 3, [1, 1] + [down] * 3), setup)
    hole = state(mol, ([1, 1] + [up] * 3, [0, 1] + [down] * 3), setup,
                 guess=full[3])
    return mol, setup, binding_parts(full, hole)


atom_parts, ion_parts = {}, {}
for symbol in charges:
    mol, setup, atom_parts[symbol] = neutral_atom(symbol, 2.5)
    pair = state(mol, ([1], [1]), setup)
    single = state(mol, ([1], [0]), setup, guess=pair[3])
    ion_parts[symbol] = binding_parts(pair, single)
    if symbol == "C":
        carbon_ion = pair

reference = {s: atom_parts[s][1:].sum() for s in charges}
pair_reference = {s: ion_parts[s][1:].sum() for s in charges}

# four-component check of X2C plus two-electron Darwin energy
s_exponents = [shell[1][0] for shell in even_tempered(2.5) if shell[0] == 0]
dhf_shift = four_component_pair(6, s_exponents) - carbon_ion[0]
darwin_energy = -np.pi * alpha**2 * carbon_ion[2]
composite_shift = carbon_ion[1] + darwin_energy
assert abs(dhf_shift - composite_shift) < 0.05 * abs(darwin_energy)

# basis convergence
dense_carbon = neutral_atom("C", 2.0)[2][1:].sum()
assert abs(dense_carbon - reference["C"]) < 0.003

# the pair formula, the outer-shell effect and the transferred screening
sigma_effective = {s: Z - (8 * reference[s] / hartree_ev / alpha**2)**0.25
                   for s, Z in charges.items()}
sigma_carbon = sigma_effective["C"]
for symbol, Z in charges.items():
    pair_estimate = scaling_law(Z, sigma_pair)
    assert abs(pair_estimate / pair_reference[symbol] - 1) < 0.25
    assert reference[symbol] < pair_reference[symbol]
    assert 1 < pair_estimate / reference[symbol] < 2.5
    if symbol != "C":
        transferred = scaling_law(Z, sigma_carbon)
        assert abs(transferred / reference[symbol] - 1) < 0.25

# transfer to a molecule: one-electron part in methane
bond = 1.09
d = bond / np.sqrt(3)
methane = gto.M(atom=[["C", (0, 0, 0)], ["H", (d, d, d)], ["H", (d, -d, -d)],
                      ["H", (-d, d, -d)], ["H", (-d, -d, d)]],
                basis={"C": even_tempered(2.5), "H": "cc-pvdz"}, verbose=0)
setup = hamiltonians(methane)
full = state(methane, ([1] * 5, [1] * 5), setup, atom=False)
hole = state(methane, ([1] * 5, [0] + [1] * 4), setup, guess=full[3],
             atom=False)
methane_parts = binding_parts(full, hole)
assert abs(methane_parts[1] - atom_parts["C"][1]) < 0.03

# ---------- printed numbers ------------------------------------------------
print(f"alpha = {alpha:.9f}; alpha^2 = {alpha**2:.6e}")
print(f"1 hartree = {hartree_ev:.6f} eV")
print(f"sigma: orbital {sigma_orbital:.4f}, pair Coulomb "
      f"{sigma_coulomb:.4f}, pair Coulomb+Breit {sigma_pair:.4f}")
print("Carbon 1s pair from Dirac functions (hartree):")
print(f"  one-electron lowering     {carbon_pair[0]:.6f}")
print(f"  rise of Coulomb repulsion {carbon_pair[1]:.6f}")
print(f"  magnetic energy           {carbon_pair[2]:.6f}")
print("Estimates of delta (eV): sigma = 0, orbital, Coulomb, Coulomb+Breit")
for s, Z in charges.items():
    values = [scaling_law(Z, q)
              for q in (0, sigma_orbital, sigma_coulomb, sigma_pair)]
    print(f"  {s} Z={Z}: " + "  ".join(f"{v:.3f}" for v in values))
print("Bare 1s^2 ion, Hartree-Fock reference delta (eV):")
for s in charges:
    print(f"  {s}: {pair_reference[s]:.3f}")
print("Neutral atom delta (eV): X2C, 2e Darwin, magnetic, total")
for s in charges:
    print(f"  {s}: " + "  ".join(f"{v:.3f}" for v in atom_parts[s][1:])
          + f"  {reference[s]:.3f}")
print("Neutral atom delta without magnetic part (eV):")
for s in charges:
    print(f"  {s}: {atom_parts[s][1:3].sum():.3f}")
print("Effective sigma; delta (eV) predicted with sigma of carbon:")
for s, Z in charges.items():
    print(f"  {s}: {sigma_effective[s]:.3f}; "
          f"{scaling_law(Z, sigma_carbon):.3f}")
print("1s binding energy (eV): nonrelativistic, corrected")
for s in charges:
    print(f"  {s}: {atom_parts[s][0]:.2f}  "
          f"{atom_parts[s][0] + reference[s]:.2f}")
print(f"C4+ total shift (hartree): four-component {dhf_shift:.6f}, "
      f"X2C+Darwin {composite_shift:.6f}")
print(f"Carbon delta in denser basis: {dense_carbon:.4f} eV "
      f"(standard basis {reference['C']:.4f} eV)")
print(f"Methane, C-H = {bond:.2f} angstrom: X2C part "
      f"{methane_parts[1]:.3f} eV; carbon atom {atom_parts['C'][1]:.3f} eV")
print(f"Methane nonrelativistic C 1s binding: {methane_parts[0]:.2f} eV")
print("QED order of size alpha^3 Z^4 (eV): " + ", ".join(
    f"{s} {alpha**3 * Z**4 * hartree_ev:.3f}" for s, Z in charges.items()))
print("verified")
```

Running it gives:

```
alpha = 0.007297353; alpha^2 = 5.325135e-05
1 hartree = 27.211386 eV
sigma: orbital 0.3125, pair Coulomb 0.4603, pair Coulomb+Breit 0.9603
Carbon 1s pair from Dirac functions (hartree):
  one-electron lowering     0.008635
  rise of Coulomb repulsion 0.002650
  magnetic energy           0.002877
Estimates of delta (eV): sigma = 0, orbital, Coulomb, Coulomb+Breit
  C Z=6: 0.235  0.190  0.171  0.117
  N Z=7: 0.435  0.362  0.331  0.241
  O Z=8: 0.742  0.633  0.585  0.445
  F Z=9: 1.188  1.032  0.963  0.757
Bare 1s^2 ion, Hartree-Fock reference delta (eV):
  C: 0.101
  N: 0.219
  O: 0.416
  F: 0.721
Neutral atom delta (eV): X2C, 2e Darwin, magnetic, total
  C: 0.098  0.034  -0.067  0.064
  N: 0.201  0.055  -0.111  0.145
  O: 0.373  0.083  -0.167  0.290
  F: 0.633  0.119  -0.238  0.514
Neutral atom delta without magnetic part (eV):
  C: 0.131
  N: 0.256
  O: 0.457
  F: 0.752
Effective sigma; delta (eV) predicted with sigma of carbon:
  C: 1.665; 0.064
  N: 1.679; 0.147
  O: 1.674; 0.292
  F: 1.702; 0.524
1s binding energy (eV): nonrelativistic, corrected
  C: 296.85  296.91
  N: 408.30  408.44
  O: 544.80  545.09
  F: 697.87  698.38
C4+ total shift (hartree): four-component -0.014796, X2C+Darwin -0.014797
Carbon delta in denser basis: 0.0640 eV (standard basis 0.0640 eV)
Methane, C-H = 1.09 angstrom: X2C part 0.103 eV; carbon atom 0.098 eV
Methane nonrelativistic C 1s binding: 290.60 eV
QED order of size alpha^3 Z^4 (eV): C 0.014, N 0.025, O 0.043, F 0.069
verified
```
